# Gamma-only sampling of the L point in rocksalt GeTe supercells: test program

```python
# Result under test: Gamma-only sampling of an N x N x N repeat of the rocksalt
# primitive cell contains the L points if N is even and never if N is odd.
# If the band edges lie at L, odd cells overestimate the gap; the error falls
# as hbar^2 q^2 / (2 mu) for large N, with q = |Gamma L| / N.
# Model: s and p orbitals on Ge and Te, round parameters in the rough regime of
# rocksalt GeTe. Lengths in real space are integers in units of a/2, where a is
# the cubic lattice constant; theta = k a / 2 is the dimensionless wave vector.
# Sites with even coordinate sum are Ge, the others Te. Energies are in eV.
import itertools
import numpy as np
from scipy import constants as const

A_NM = 0.60
GE_S, GE_P, TE_S, TE_P = -6.0, 2.0, -10.0, 0.0
V_SS, V_SIGMA, V_PI = -0.5, 2.0, -0.5
V_GES_TEP, V_TES_GEP = 0.8, 0.6
W_GE = 0.25                      # Ge-Ge second-neighbour pp-sigma hopping
SO_GE, SO_TE = 0.2, 0.8          # rough atomic p-level spin-orbit splittings
ETA = 0.10                       # relative hopping change, short/long bonds
DISORDER = 0.10                  # half width of random site energies

PRIMITIVE = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
RECIPROCAL = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
L_POINT = np.full((1, 3), np.pi / 2)


# ---------- real-space road: Slater-Koster blocks placed atom by atom ----------
def hopping_block(species, d):
    """4x4 block from an atom (0 = Ge, 1 = Te) to its neighbour at d."""
    d = np.array(d, float)
    r2 = d @ d
    u = d / np.sqrt(r2)
    block = np.zeros((4, 4))
    if r2 < 1.5:
        sp = (V_GES_TEP, V_TES_GEP)
        block[0, 0] = V_SS
        block[0, 1:] = u * sp[species]
        block[1:, 0] = -u * sp[1 - species]
        block[1:, 1:] = (V_SIGMA - V_PI) * np.outer(u, u) + V_PI * np.eye(3)
    elif species == 0:
        block[1:, 1:] = W_GE * np.outer(u, u)
    return block


NEIGHBOURS = [d for d in itertools.product((-1, 0, 1), repeat=3)
              if sum(x * x for x in d) in (1, 2)]
BLOCKS = {(sp, d): hopping_block(sp, d) for sp in (0, 1) for d in NEIGHBOURS}


def supercell_levels(cell, side, kappa=(0, 0, 0), site_energy=0.0, seed=1):
    """All levels of a supercell with integer row vectors 'cell'.
    'side' is the edge of a cube of sites holding every inequivalent atom;
    kappa is the supercell wave vector, components 0 or 1/2 only."""
    inverse = np.linalg.inv(cell)
    natom = int(round(abs(np.linalg.det(cell))))
    adj = np.rint(inverse * natom).astype(int)
    index, sites = {}, []
    for r in itertools.product(range(side), repeat=3):
        key = tuple((np.array(r) @ adj) % natom)
        if key not in index:
            index[key] = len(sites)
            sites.append(np.array(r))
    assert len(sites) == natom
    rng = np.random.default_rng(seed)
    ham = np.zeros((4 * natom, 4 * natom))
    for i, r in enumerate(sites):
        sp = int(r.sum() % 2)
        s_level, p_level = ((GE_S, GE_P), (TE_S, TE_P))[sp]
        shift = site_energy * rng.uniform(-1, 1)
        ham[4*i:4*i+4, 4*i:4*i+4] += np.diag([s_level] + [p_level] * 3)
        ham[4*i:4*i+4, 4*i:4*i+4] += shift * np.eye(4)
        for d in NEIGHBOURS:
            target = r + np.array(d)
            j = index[tuple((target @ adj) % natom)]
            wraps = np.rint((target - sites[j]) @ inverse)
            sign = np.cos(2 * np.pi * np.dot(kappa, wraps))
            ham[4*i:4*i+4, 4*j:4*j+4] += sign * BLOCKS[(sp, d)]
    assert np.allclose(ham, ham.T, atol=1e-12)
    return np.linalg.eigvalsh(ham)


def cell_gap(levels):
    nocc = len(levels) * 5 // 8      # 10 electrons in 8 orbitals per pair
    return levels[nocc] - levels[nocc - 1]


def top_degeneracy(levels):
    nocc = len(levels) * 5 // 8
    return int(np.sum(np.abs(levels[:nocc] - levels[nocc - 1]) < 1e-7))


# ---------- reciprocal-space road: closed-form Bloch Hamiltonian ----------
def bloch_levels(theta, eta=0.0, spin_orbit=False):
    theta = np.atleast_2d(theta)
    c, s = np.cos(theta), np.sin(theta)
    even = 2 * (c + 1j * eta * s)
    odd = 2 * (1j * s + eta * c)
    total = even.sum(axis=1)
    upper = np.zeros((len(theta), 8, 8), complex)
    upper[:, 0, 4] = V_SS * total
    for i in range(3):
        upper[:, 0, 5 + i] = V_GES_TEP * odd[:, i]
        upper[:, 1 + i, 4] = -V_TES_GEP * odd[:, i]
        upper[:, 1 + i, 5 + i] = (V_SIGMA * even[:, i]
                                  + V_PI * (total - even[:, i]))
        for j in range(i + 1, 3):
            upper[:, 1 + i, 1 + j] = -2 * W_GE * s[:, i] * s[:, j]
    ham = upper + np.conj(np.swapaxes(upper, 1, 2))
    ham += np.diag([GE_S] + [GE_P] * 3 + [TE_S] + [TE_P] * 3)
    for i in range(3):
        ham[:, 1 + i, 1 + i] += 2 * W_GE * c[:, i] * (c.sum(axis=1) - c[:, i])
    if spin_orbit:
        pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                          [[1, 0], [0, -1]]])
        ang = np.zeros((3, 3, 3), complex)
        for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
            ang[i, j, k], ang[i, k, j] = -1j, 1j
        coupling = np.zeros((16, 16), complex)
        for first, split in ((1, SO_GE), (5, SO_TE)):
            for i in range(3):
                orb = np.zeros((8, 8), complex)
                orb[first:first+3, first:first+3] = ang[i]
                coupling += split / 3 * np.kron(orb, pauli[i])
        ham = np.einsum('nij,ab->niajb', ham, np.eye(2))
        ham = ham.reshape(len(theta), 16, 16) + coupling
    return np.linalg.eigvalsh(ham)


def sampled_gap(theta, **options):
    e = bloch_levels(theta, **options)
    nocc = e.shape[1] * 5 // 8
    return e[:, nocc].min() - e[:, nocc - 1].max()


def folded_points(n):
    frac = np.array(list(itertools.product(range(n), repeat=3))) / n
    return np.pi * frac @ RECIPROCAL


def full_mesh_gap(n):
    """Gap over all folded points, plane by plane; k and -k are degenerate."""
    plane = np.array(list(itertools.product(range(n), repeat=2)))
    top, bottom = -np.inf, np.inf
    for first in range(n // 2 + 1):
        frac = np.column_stack([np.full(len(plane), first), plane]) / n
        e = bloch_levels(np.pi * frac @ RECIPROCAL)
        top, bottom = max(top, e[:, 4].max()), min(bottom, e[:, 5].min())
    return bottom - top


def near_l(n):
    return L_POINT * (1 - 1 / n)


def gamma_k_line(t):
    t = np.atleast_1d(t)
    return np.column_stack([0 * t, t, t])


# Band edges at L: closed form against the full matrix.
def upper_root(p, s, v):
    return (p + s) / 2 + np.sqrt(((p - s) / 2) ** 2 + 12 * v ** 2)


valence_l = upper_root(TE_P, GE_S, V_GES_TEP)
conduction_l = upper_root(GE_P - 4 * W_GE, TE_S, V_TES_GEP)
levels_l = bloch_levels(L_POINT)[0]
assert abs(levels_l[4] - valence_l) < 1e-10
assert abs(levels_l[5] - conduction_l) < 1e-10
gap_l = conduction_l - valence_l
assert gap_l > 0

# Both edges really lie at L, on a mesh and at random wave vectors.
mesh = folded_points(24)
e_mesh = bloch_levels(mesh)
for place in (e_mesh[:, 4].argmax(), e_mesh[:, 5].argmin()):
    assert np.max(np.abs(np.cos(mesh[place]))) < 1e-9
rng = np.random.default_rng(7)
trial = np.vstack([rng.uniform(-np.pi, np.pi, (15000, 3)),
                   L_POINT + rng.normal(0, 0.1, (5000, 3))])
e_trial = bloch_levels(trial)
assert e_trial[:, 4].max() <= valence_l + 1e-10
assert e_trial[:, 5].min() >= conduction_l - 1e-10

print(f"lattice constant {A_NM:.2f} nm")
print(f"site energies Ge s,p; Te s,p: {GE_S} {GE_P} {TE_S} {TE_P} eV")
print(f"hoppings ss, pp-sigma, pp-pi: {V_SS} {V_SIGMA} {V_PI} eV")
print(f"hoppings Ge s-Te p, Te s-Ge p: {V_GES_TEP} {V_TES_GEP} eV")
print(f"hopping Ge-Ge pp-sigma: {W_GE} eV")
print(f"valence edge at L {valence_l:.4f} eV")
print(f"conduction edge at L {conduction_l:.4f} eV")
print(f"true gap (at L) {gap_l:.4f} eV")

# Highest valence level on the Gamma-K line, a rival of the points near L.
t_scan = np.linspace(0, np.pi, 2001)
e_scan = bloch_levels(gamma_k_line(t_scan))[:, 4]
print(f"top valence level on Gamma-K line {e_scan.max():.4f} eV "
      f"at ka/2 = {t_scan[e_scan.argmax()] / np.pi:.3f} pi")

# Gamma-only supercells: full spectra by two roads, then parity of the gap.
print("primitive repeats: N, atoms, Gamma-only gap (eV), top degeneracy")
for n in range(2, 7):
    levels = supercell_levels(n * PRIMITIVE, 2 * n)
    folded = np.sort(bloch_levels(folded_points(n)).ravel())
    assert np.max(np.abs(levels - folded)) < 1e-8
    gap, deg = cell_gap(levels), top_degeneracy(levels)
    if n % 2 == 0:
        assert abs(gap - gap_l) < 1e-8 and deg == 4
        origin = "L"
    else:
        assert gap > gap_l + 0.1
        top = levels[len(levels) * 5 // 8 - 1]
        by_l = bloch_levels(near_l(n))[0, 4]
        t_fold = 2 * np.pi * np.arange(1, n) / n
        by_k = bloch_levels(gamma_k_line(t_fold))[:, 4].max()
        assert abs(top - max(by_l, by_k)) < 1e-8
        assert deg == (8 if by_l > by_k else 12)
        origin = (f"near L {by_l:.4f} eV, Gamma-K {by_k:.4f} eV")
    print(f"  {n} {2 * n**3:4d} {gap:.4f} {deg} (valence: {origin})")

print("conventional cubic repeats: M, atoms, Gamma-only gap (eV)")
for m in (1, 2, 3):
    levels = supercell_levels(2 * m * np.eye(3, dtype=int), 2 * m)
    grid = np.array(list(itertools.product(range(2 * m), repeat=3)))
    twice = np.sort(bloch_levels(np.pi * grid / m).ravel())
    assert np.max(np.abs(levels - twice[::2])) < 1e-8
    gap = cell_gap(levels)
    assert (abs(gap - gap_l) < 1e-8) == (m % 2 == 0)
    print(f"  {m} {8 * m**3:4d} {gap:.4f}")

mixed = supercell_levels(np.diag([2, 3, 3]) @ PRIMITIVE, 12)
assert abs(cell_gap(mixed) - gap_l) < 1e-8 and top_degeneracy(mixed) == 1
print(f"mixed 2x3x3 cell: gap {cell_gap(mixed):.4f} eV, "
      f"top degeneracy {top_degeneracy(mixed)}")

# Cure: antiperiodic boundaries in an odd cell.
for n in (3, 5):
    cured = cell_gap(supercell_levels(n * PRIMITIVE, 2 * n, (0.5, 0.5, 0.5)))
    assert abs(cured - gap_l) < 1e-8
    print(f"N={n} at supercell point (1/2,1/2,1/2): gap {cured:.4f} eV")

# Larger odd cells: full mesh against the single folded point nearest to L.
gamma_l = np.sqrt(3) * np.pi / A_NM
curve_step = 0.01                                    # 1/nm


def gap_along(q):
    return sampled_gap(L_POINT - q * A_NM / (2 * np.sqrt(3)))


curvature = (gap_along(curve_step) + gap_along(-curve_step)
             - 2 * gap_along(0.0)) / curve_step ** 2
hbar2_m = const.hbar ** 2 / const.m_e / const.e * 1e18
print(f"|Gamma L| {gamma_l:.3f} 1/nm")
print(f"gap curvature along Gamma-L {curvature:.4f} eV nm^2")
print(f"longitudinal reduced mass {hbar2_m / curvature:.4f} m_e")
print("odd N: q (1/nm); gap error (eV): full mesh, nearest point, parabola")
all_l = np.array(list(itertools.product((-3, -1, 1, 3), repeat=3))) * np.pi / 2
for n in (5, 7, 9, 15, 101, 201):
    nearest = sampled_gap(near_l(n)) - gap_l
    parabola = 0.5 * curvature * (gamma_l / n) ** 2
    shown = "   -   "
    if n <= 15:
        points = folded_points(n)
        actual = sampled_gap(points) - gap_l
        assert 0.1 < actual <= nearest + 1e-9
        if n >= 9:
            assert abs(actual - nearest) < 1e-9
        dist = min(np.linalg.norm(points - x, axis=1).min() for x in all_l)
        assert abs(dist * 2 / A_NM - gamma_l / n) < 1e-9
        shown = f"{actual:.5f}"
    else:
        assert abs(nearest / parabola - 1) < 0.03    # quartic term remains
    print(f"  {n:3d} {gamma_l / n:.4f} {shown} {nearest:.5f} {parabola:.5f}")

thermal = const.k * 300 / const.e
print(f"thermal energy at 300 K {thermal:.4f} eV")
for limit in (0.05, thermal):
    n = 3
    while sampled_gap(near_l(n)) - gap_l >= limit:
        n += 2
    assert full_mesh_gap(n) - gap_l < limit <= full_mesh_gap(n - 2) - gap_l
    print(f"error < {limit:.4f} eV needs odd N={n}, {2 * n**3} atoms, "
          f"edge {n * A_NM / np.sqrt(2):.1f} nm")

# Neglected effects, sized in the same model.
print(f"spin-orbit splittings Ge, Te: {SO_GE} {SO_TE} eV")
print(f"bond alternation of hoppings: {100 * ETA:.0f} %")
print("effect: gap (eV) at L, on 12^3 mesh, for N=4, for N=5")
for name, options in (("spin-orbit", {"spin_orbit": True}),
                      ("alternation", {"eta": ETA})):
    at_l = sampled_gap(L_POINT, **options)
    on_mesh, four, five = (sampled_gap(folded_points(n), **options)
                           for n in (12, 4, 5))
    assert five > four + 0.1
    print(f"  {name}: {at_l:.4f} {on_mesh:.4f} {four:.4f} {five:.4f}")

rough4 = cell_gap(supercell_levels(4 * PRIMITIVE, 8, site_energy=DISORDER))
rough5 = cell_gap(supercell_levels(5 * PRIMITIVE, 10, site_energy=DISORDER))
assert rough5 > rough4 + 0.1
print(f"site disorder +/-{DISORDER:.2f} eV, one sample each: "
      f"N=4 {rough4:.4f} eV, N=5 {rough5:.4f} eV")
print("OK")
```

Output:

```
lattice constant 0.60 nm
site energies Ge s,p; Te s,p: -6.0 2.0 -10.0 0.0 eV
hoppings ss, pp-sigma, pp-pi: -0.5 2.0 -0.5 eV
hoppings Ge s-Te p, Te s-Ge p: 0.8 0.6 eV
hopping Ge-Ge pp-sigma: 0.25 eV
valence edge at L 1.0841 eV
conduction edge at L 1.3796 eV
true gap (at L) 0.2955 eV
top valence level on Gamma-K line 0.7016 eV at ka/2 = 0.394 pi
primitive repeats: N, atoms, Gamma-only gap (eV), top degeneracy
  2   16 0.2955 4 (valence: L)
  3   54 1.9371 8 (valence: near L 0.3768 eV, Gamma-K -1.2644 eV)
  4  128 0.2955 4 (valence: L)
  5  250 1.1566 12 (valence: near L 0.6988 eV, Gamma-K 0.6992 eV)
  6  432 0.2955 4 (valence: L)
conventional cubic repeats: M, atoms, Gamma-only gap (eV)
  1    8 5.0000
  2   64 0.2955
  3  216 1.7654
mixed 2x3x3 cell: gap 0.2955 eV, top degeneracy 1
N=3 at supercell point (1/2,1/2,1/2): gap 0.2955 eV
N=5 at supercell point (1/2,1/2,1/2): gap 0.2955 eV
|Gamma L| 9.069 1/nm
gap curvature along Gamma-L 1.2372 eV nm^2
longitudinal reduced mass 0.0616 m_e
odd N: q (1/nm); gap error (eV): full mesh, nearest point, parabola
    5 1.8138 0.86109 0.86151 2.03509
    7 1.2956 0.54957 0.54957 1.03831
    9 1.0077 0.38527 0.38527 0.62811
   15 0.6046 0.17526 0.17526 0.22612
  101 0.0898    -    0.00495 0.00499
  201 0.0451    -    0.00126 0.00126
thermal energy at 300 K 0.0259 eV
error < 0.0500 eV needs odd N=31, 59582 atoms, edge 13.2 nm
error < 0.0259 eV needs odd N=45, 182250 atoms, edge 19.1 nm
spin-orbit splittings Ge, Te: 0.2 0.8 eV
bond alternation of hoppings: 10 %
effect: gap (eV) at L, on 12^3 mesh, for N=4, for N=5
  spin-orbit: 0.2014 0.2014 0.2014 1.0678
  alternation: 0.5017 0.5017 0.5017 1.2226
site disorder +/-0.10 eV, one sample each: N=4 0.2969 eV, N=5 1.1326 eV
OK
```
